# Local frame transformation for Stark photoionisation

The photoionisation cross section of an atom with one active electron in a static field can be built from zero-field dipole elements, quantum defects and the hydrogenic Stark problem. The link is a region near the core where spherical and parabolic Coulomb functions solve the same equation.

## 1. Premises

In atomic units, a nonrelativistic, spinless electron has the Hamiltonian

$$\mathcal H=-\tfrac12\nabla^2-\frac1r+V_c(r)+Fz,\qquad F>0 .$$

Its energy $\epsilon$ is measured from the zero-field threshold. The magnetic quantum number $m\ge0$ is conserved and held fixed. Functions are called real when they are real apart from their azimuthal factors $e^{\pm im\varphi}$.

- **P1.** The real core potential $V_c$ and the initial state $\psi_i$ vanish for $r>r_c$.
- **P2.** There is a radius $r_0>r_c$ with $Fr_0^2\ll1$. In the *near zone* $r<r_0$ we drop $Fz$ beside $1/r$.
- **P3.** A finite set of *active* partial waves $l$ feels the core or is reached by the light.
- **P4.** Light of frequency $\omega$ and polarisation $\mathbf e$ acts in first order and in the dipole approximation. The source $s=\mathbf e\cdot\mathbf r\,\psi_i$ is real and has a single $m$.

With the fine-structure constant $\alpha$, the golden rule gives

$$\sigma=4\pi^2\alpha\omega\,\langle s|\delta(\epsilon-\mathcal H)|s\rangle=-4\pi\alpha\omega\,\mathrm{Im}\langle s|\Psi\rangle,\qquad \Psi=(\epsilon-\mathcal H+i0)^{-1}s. \tag{1}$$

## 2. Spherical solutions

Let $f_l$ and $g_l$ be real radial Coulomb functions with $f_l\to c_lr^{l+1}$ at the origin and Wronskian $f_lg_l'-f_l'g_l=2/\pi$. For active waves we take the energy-normalised pair of quantum-defect theory, in which $g_l$ lags $f_l$ by a quarter period and $c_0=2$ for $\epsilon<0$. A vector argument includes the angular factor: $f_l(\mathbf r)=f_l(r)Y_{lm}/r$.

The core shifts the phase by $\delta_l=\pi\mu_l$, where $\mu_l$ is the quantum defect. The regular zero-field solution $\phi_l$ and its partner $\chi_l$ are, for $r>r_c$,

$$\phi_l=f_l\cos\delta_l-g_l\sin\delta_l,\qquad \chi_l=g_l\cos\delta_l+f_l\sin\delta_l. \tag{2}$$

Their Wronskian is again $2/\pi$. The dipole elements $d_l=\langle\phi_l|s\rangle$ are real and, by P1 and P2, independent of $F$.

The kernel $\pi f_l(r_<)g_l(r_>)$ has a jump of 2 in slope at $r=r'$, which is what the operator $\frac12\partial_r^2$ needs to produce a unit source. Summed over $l$ with the angular factors, it gives a real Coulomb Green function $G_s$ in the near zone. The kernel $\pi\phi_l(r_<)\chi_l(r_>)$ does the same when the core is present.

## 3. Parabolic solutions

Set $V_c=0$ and use $\xi=r+z$ and $\eta=r-z$, with volume element $\frac14(\xi+\eta)\,d\xi\,d\eta\,d\varphi$. Multiplied by $r$, the Schrödinger equation separates for $\psi=\pi^{-1/2}e^{im\varphi}u(\xi)v(\eta)$:

$$\begin{aligned}(\xi u')'+\Big[\frac{\epsilon\xi}2+\beta-\frac{m^2}{4\xi}-\frac{F\xi^2}4\Big]u&=0,\\ (\eta v')'+\Big[\frac{\epsilon\eta}2+1-\beta-\frac{m^2}{4\eta}+\frac{F\eta^2}4\Big]v&=0.\end{aligned} \tag{3}$$

The first equation confines $\xi$, so it has discrete eigenvalues $\beta_n$, $n=0,1,\dots$, which label the channels. Its eigenfunctions are complete. We normalise them by $\int u_n^2\,d\xi=1$ and write $u_n\to N_n\xi^{m/2}$ at the origin.

The second equation is open at large $\eta$. Let $v_n\to\eta^{m/2}$ be its regular solution, and $\bar v_n$ a real solution with $\eta(v_n\bar v_n'-v_n'\bar v_n)=1/\pi$. The outgoing solution defines a complex number $w_n$:

$$v_n^+=\bar v_n-w_nv_n,\qquad w_n=h_n+iH_n. \tag{4}$$

Adding a real multiple of $v_n$ to $\bar v_n$ shifts $h_n$ and leaves $H_n$ unchanged. For $\beta_n<1$ we let $\bar v_n$ lag $v_n$ by a quarter period in the Coulomb well. For $\beta_n\ge1$ we choose it so that $h_n=0$.

Multiplication by $r$ turns the point source into $2\delta(\xi-\xi')\delta(\eta-\eta')\delta(\varphi-\varphi')$. We expand in the $u_n$ and join $v_n$ to $v_n^+$ at $\eta=\eta'$. The factor 2, the azimuthal factor $1/2\pi$ and the inverse Wronskian $\pi$ multiply to one, so the outgoing hydrogenic Green function is

$$G_H=e^{im(\varphi-\varphi')}\sum_nu_n(\xi)u_n(\xi')\,v_n(\eta_<)v_n^+(\eta_>)=G_p-\pi\sum_nw_n\psi_n(\mathbf r)\psi_n^*(\mathbf r'). \tag{5}$$

Here $\psi_n$ is built from $u_nv_n$, and the real kernel $G_p$ collects the terms in $\bar v_n$. Since $-\mathrm{Im}\,G_H/\pi=\sum_nH_n\psi_n\psi_n^*$, the number $H_n$ is the Stark density of states in channel $n$. A resonance pole $w_n\propto-1/(\epsilon-\epsilon_0+i\gamma/2)$ makes $H_n$ a Lorentzian and $h_n$ the matching dispersion curve.

## 4. The frame transformation

In the near zone $\psi_n$ is a regular solution of the field-free Coulomb equation. Its projection on $Y_{lm}$ is therefore proportional to $f_l/r$:

$$\psi_n(\mathbf r)=\sum_lU_{nl}\,f_l(\mathbf r),\qquad r<r_0. \tag{6}$$

To find $U$, insert $u_n=N_n\xi^{m/2}\sum_jp_j\xi^j$ into (3) without the field term. This gives

$$j(j+m)p_j=-\beta_np_{j-1}-\tfrac12\epsilon\,p_{j-2},\qquad p_0=1,\quad p_{-1}=0.$$

The coefficients $q_j$ of $v_n$ follow on replacing $\beta_n$ by $1-\beta_n$. Now put $\xi,\eta=r(1\pm\cos\theta)$, project on $Y_{lm}$ and compare the terms in $r^l$:

$$U_{nl}=\frac{N_n}{\sqrt\pi\,c_l}\sum_{j=0}^{l-m}p_j\,q_{l-m-j}\int Y_{lm}^*e^{im\varphi}(1+\cos\theta)^{j+m/2}(1-\cos\theta)^{l-j-m/2}\,d\Omega .$$

The matrix $U$ is real. For $l=m=0$ and $\epsilon<0$ the formula reduces to $U_{n0}=N_n$.

In the near zone $G_p$ and $G_s$ are real, symmetric Green functions of the same operator. Their difference is a regular solution in each argument, so it equals $-\pi\sum f_l(\mathbf r)h^b_{ll'}f_{l'}^*(\mathbf r')$ with a real symmetric matrix $h^b$. Inserting (6) into (5) gives

$$G_H=G_s-\pi\sum_{ll'}f_l(\mathbf r)\,W_{ll'}\,f_{l'}^*(\mathbf r'),\qquad W=h+iH, \tag{7}$$

$$H_{ll'}=\sum_nU_{nl}H_nU_{nl'},\qquad h_{ll'}=\sum_nU_{nl}h_nU_{nl'}+h^b_{ll'}. \tag{8}$$

The symmetric matrix $W$ carries the field dependence. To evaluate $h$ we add Harmin's matching approximation as a premise; Sections 5 and 6 do not use it.

- **P5.** $G_p$ and $G_s$ are taken to agree in the near zone, so that $h^b=0$.

## 5. Adding the core

We write $\Psi$ in two ways in the shell $r_c<r<r_0$.

**From outside.** Beyond the core $\Psi$ is an outgoing hydrogenic solution. Continued smoothly inwards, it equals $G_H$ acting on some source confined to $r\le r_c$. If $B_l$ is the overlap of that source with $f_l$, equation (7) gives

$$\Psi=\pi\sum_l\big[g_l(\mathbf r)B_l-f_l(\mathbf r)(WB)_l\big].$$

**From inside.** The real kernel $\pi\phi_l(r_<)\chi_l(r_>)$ acting on $s$ gives a particular solution, to which regular solutions with amplitudes $\pi A_l$ may be added. In the shell,

$$\Psi=\pi\sum_l\big[\chi_l(\mathbf r)d_l+\phi_l(\mathbf r)A_l\big].$$

Let $C$ and $S$ be the diagonal matrices of $\cos\delta_l$ and $\sin\delta_l$. Using (2) and comparing the coefficients of $g_l$ and $f_l$, we find

$$B=Cd-SA,\qquad -WB=Sd+CA.$$

An inactive wave has $\delta_l=d_l=0$ and hence $B_l=0$, so all matrices can be restricted to the active waves. Eliminating $B$ gives

$$A=-\tilde Wd,\qquad \tilde W=(C-WS)^{-1}(S+WC).$$

The particular solution contributes a real number to $\langle s|\Psi\rangle$, and the regular part contributes $\pi d^TA$. Equation (1) becomes

$$\boxed{\sigma(F)=4\pi^2\alpha\omega\sum_{ll'}d_l\,D_{ll'}\,d_{l'},\qquad D=\mathrm{Im}\,\tilde W.} \tag{9}$$

Because $C$ and $S$ commute and $C^2+S^2=1$, any matrix $X$ satisfies

$$(S+WC)(C-SX)-(C-WS)(S+CX)=W-X.$$

With $X=W$ this shows that $\tilde W=(S+CW)(C-SW)^{-1}=\tilde W^T$. With $X=W^*$ it gives $\tilde W-\tilde W^*$, and so

$$D=(C-WS)^{-1}H\,(C-SW^*)^{-1}. \tag{10}$$

When $H$ is invertible, we invert (10) and insert $W=h+iH$. The imaginary cross terms cancel, leaving

$$D=\big[(C-Sh)H^{-1}(C-hS)+SHS\big]^{-1}.$$

## 6. One penetrating channel

Suppose that a single wave $L$ has a nonzero phase shift $\delta=\pi\mu$. Row $L$ of $C-WS$ then has the single nonzero entry $\cos\delta-W_{LL}\sin\delta$, and row $L$ of the inverse holds its reciprocal. Writing $H$ and $h$ for the $LL$ elements, we obtain from (10)

$$\boxed{D_{LL}=\frac{H}{(\cos\delta-h\sin\delta)^2+H^2\sin^2\delta}.} \tag{11}$$

This is the factor that multiplies $4\pi^2\alpha\omega\,d_L^2$ in (9). If the light reaches other waves too, the remaining elements of (10) add their terms.

For $\delta=0$ the factor is the hydrogenic density $H$. For $H=1$ and $h=0$ it equals 1, whatever the phase shift. At fixed $H$ and $\sin\delta\ne0$ it peaks at $h=\cot\delta$, with height $1/(H\sin^2\delta)$, and tends to zero as $|h|\to\infty$.

## 7. Illustration: a model of Na 3p at 3.6 kV/cm

A model atom stands in for sodium. It starts in a $p$ state with $m=0$, and the light is polarised along the field, so $s$ and $d$ waves are reached. We assume $\mu_0$ = 1.35 and $\mu_l=0$ for $l>0$, and compute the model's $D_{00}$.

We use P5 and two further premises. Both motions obey the WKB approximation, with the parabolic-barrier connection formula. Channels with $\beta_n\ge1$, which have no inner well, are dropped.

The local momenta are given by

$$k_\xi^2=\frac\epsilon2+\frac\beta\xi-\frac{F\xi}4,\qquad k_\eta^2=\frac\epsilon2+\frac{1-\beta}\eta+\frac{F\eta}4 .$$

Near the origin $v=J_0\big(2\sqrt{(1-\beta)\eta}\big)$. Matching to this Bessel function gives $v=(\pi\eta k_\eta)^{-1/2}\sin\vartheta$ with $\vartheta=\int_0^\eta k_\eta\,d\eta+\pi/4$, and $\bar v$ has $-\cos\vartheta$ in place of $\sin\vartheta$. The function $u/N$ has the same form as $v$. Averaging $\sin^2$ to $\frac12$ in its norm gives $N_n^{-2}=(2\pi)^{-1}\int d\xi/(\xi k_\xi)=dn/d\beta$, where $\int k_\xi\,d\xi=\pi(n+\frac12)$.

Define $\nu=(-2\epsilon)^{-1/2}$, $\lambda=16F\nu^4$ and $Q(x)=x\,{}_2F_1(\frac14,\frac34;2;x)$. Term-by-term integration of the action gives

$$n+\tfrac12=-\frac\nu\lambda Q(-\lambda\beta_n),\qquad U_{n0}^2=N_n^2=\frac1{\nu\,Q'(-\lambda\beta_n)}.$$

With $\zeta_n=\lambda(1-\beta_n)$, the action $\Delta_n$ across the inner $\eta$ well and the action $\pi a_n$ under the barrier follow in the same way:

$$\Delta_n=\frac{\pi\nu}\lambda\,\mathrm{Re}\,Q(\zeta_n),\qquad a_n=\frac{\sqrt2\,\nu}\lambda\,Q(1-\zeta_n).$$

For $\zeta_n>1$ the channel lies above the barrier, the turning points are complex and $a_n<0$. In the well $v_n^+\propto e^{i\vartheta}+\rho_ne^{-i\vartheta}$. The connection formula supplies $\rho_n$, and comparison with (4) gives $w_n$:

$$\rho_n=\frac{\Gamma(\frac12+ia_n)}{\sqrt{2\pi}}\exp\Big[\frac{\pi a_n}2+i\big(2\Delta_n+a_n-a_n\ln|a_n|\big)\Big],\qquad w_n=i\,\frac{1-\rho_n}{1+\rho_n}.$$

Free escape ($\rho_n=0$) gives $w_n=i$. An opaque barrier ($\rho_n=e^{2i\Delta_n}$) gives $w_n=\tan\Delta_n$.

The field is $F$ = 7.00 × 10⁻⁷ a.u., so an assumed $r_0$ = 30 a.u. gives $Fr_0^2$ = 6.3 × 10⁻⁴. We take a final energy 37.5 meV below the zero-field threshold. It lies above the saddle point $-2\sqrt F$, which is 45.5 meV below that threshold. Then $\nu$ = 19.05 and $\lambda$ = 1.475, and 17 channels have $\beta_n<1$. The barrier parameter changes sign between $a_5$ = −0.60 and $a_6$ = 0.93. The sums (8) are:

| Channels | Contribution to $H_{00}$ | Contribution to $h_{00}$ |
|---|---|---|
| $n=0$ to $5$, above the barrier | 0.332 | 0.017 |
| $n=6$ to $16$, below the barrier | 1.4 × 10⁻⁴ | 0.108 |
| Sum | 0.332 | 0.126 |

The channels below the barrier supply less than one percent of $H_{00}$, and they also enter (11) through $h_{00}$. With $\delta=\pi\mu_0$, equation (11) gives $D_{00}$ = **1.62**, against 0.332 for $\delta=0$. At this energy and for the same $d_0$, the model's core raises the $s$-wave term of the cross section by a factor of 4.9.